# Self-energy errors in the Anderson impurity model: UF/G versus Dyson inversion: a numerical check

```python
# Anderson impurity H = ed(n_up+n_dn) + U n_up n_dn + sum ek c+c + sum Vk(d+c + h.c.)
# G=<<d;d+>>, F=<<d n_dn;d+>>, g(z)=z-ed-Delta(z), Sigma=g-1/G.  Energies in E0.
# Under test: g G = 1 + U F, so Sigma = U F/G.  For faulty data Gt, Ft:
# SigD = g-1/Gt, SigB = U Ft/Gt, SigD-SigB = r/Gt, r = g Gt-1-U Ft, and the error laws
# for wrong populations, truncation, bath discretisation, broadening and noise.
import numpy as np
from math import factorial
from scipy.linalg import expm
from scipy.optimize import brentq

U, ed, beta = 2.0, -0.8, 10.0
ek, Vk = np.array([-1.0, 0.1, 1.0]), np.array([0.5, 0.4, 0.5])
rng = np.random.default_rng(7)
def cs(z): return f"{z.real:+.5f}{z.imag:+.5f}i"

def mode(i, nm=8):  # Jordan-Wigner annihilator
    m = np.eye(1)
    for j in range(nm):
        m = np.kron(m, np.diag([1., -1.]) if j < i else
                    (np.array([[0., 1.], [0., 0.]]) if j == i else np.eye(2)))
    return m
op = [mode(i) for i in range(8)]
d, ndn = op[0], op[1].T @ op[1]
cup = [op[2 + 2*k] for k in range(3)]
q = d @ ndn

def ham(v_down):
    H = ed*(d.T @ d + ndn) + U*(d.T @ d) @ ndn
    for k in range(3):
        for s, v in ((0, Vk[k]), (1, v_down[k])):
            c = op[2 + 2*k + s]
            H = H + ek[k]*c.T @ c + v*(op[s].T @ c + c.T @ op[s])
    return H

def solve(H):
    E, R = np.linalg.eigh(H)
    E = E - E[0]
    p = np.exp(-beta*E); p /= p.sum()
    return E, p, R.T @ d @ R, R.T @ q @ R, [R.T @ c @ R for c in cup], np.diag(R.T @ ndn @ R)

def poles(sol, p, keep=None):
    E, _, dm, qm, cm, _ = sol
    W = p[:, None] + p[None, :]
    if keep is not None: W = W*np.outer(keep, keep)
    m = (np.abs(dm) > 1e-12) & (W > 1e-18)
    u = np.array([np.sum(W*c*dm) for c in cm])
    return (E[None, :] - E[:, None])[m], (W*dm*dm)[m], (W*qm*dm)[m], u

def res(z, om, w, k=0):  # k-th derivative of sum w/(z-om)
    z = np.asarray(z, complex)
    return (-1)**k*factorial(k)*np.sum(w/(z[..., None] - om)**(k + 1), axis=-1)
def g(z): return z - ed - res(z, ek, Vk**2)

H = ham(Vk); sol = solve(H); E, p = sol[0], sol[1]
om, a, b, _ = poles(sol, p)
G = lambda z: res(z, om, a)
F = lambda z: res(z, om, b)
Sig = lambda z: U*F(z)/G(z)
wn = lambda n: (2*np.asarray(n) + 1)*np.pi/beta
n = float(p @ sol[5])
print(f"A: U={U} ed={ed} ek={ek.tolist()} Vk={Vk.tolist()} E0, beta={beta} /E0")

# commutators
assert np.abs(d@H - H@d - ed*d - U*q - sum(Vk[k]*cup[k] for k in range(3))).max() < 1e-12
for k in range(3):
    assert np.abs(cup[k]@H - H@cup[k] - ek[k]*cup[k] - Vk[k]*d).max() < 1e-12
# Lehmann sums against imaginary-time definition
Hs = H - np.linalg.eigvalsh(H)[0]*np.eye(256)
x, wq = np.polynomial.legendre.leggauss(32)
tau, wq = beta*(x + 1)/2, wq*beta/2
P = [expm(-t*Hs) for t in tau]; Z = np.trace(P[0] @ P[-1])
Gt_ = np.array([-np.sum((P[31-i] @ d)*(P[i] @ d.T).T)/Z for i in range(32)])
Ft_ = np.array([-np.sum((P[31-i] @ q)*(P[i] @ d.T).T)/Z for i in range(32)])
for m in (0, 2):
    ph = wq*np.exp(1j*wn(m)*tau)
    assert abs(ph @ Gt_ - G(1j*wn(m))) < 1e-9 and abs(ph @ Ft_ - F(1j*wn(m))) < 1e-9
# equation of motion and tail
zs = np.array([1j*wn(0), 1j*wn(3), 1j*wn(30), 0.3 + 0.6j, -1.1 + 0.05j])
assert np.abs(g(zs) - 1/G(zs) - Sig(zs)).max() < 1e-9
S1 = U*U*n*(1 - n); zb = 1e3j
assert abs(Sig(zb).real - U*n) < 1e-4 and abs((zb*(Sig(zb) - U*n)).real - S1) < 1e-4
print(f"n_dn={n:.6f}  U n={U*n:.6f} E0  Sigma1={S1:.6f} E0^2")
ns = np.array([0, 3, 10, 30]); zn = 1j*wn(ns)
for m, z in zip(ns, zn):
    print(f"n={m} w={z.imag:.5f} E0 G={cs(G(z))} F={cs(F(z))} /E0")
    print(f"     g={cs(g(z))} UF/G={cs(Sig(z))} E0")

# wrong populations
pt = p*(1 + 0.2*rng.uniform(-1, 1, p.size)); eps = pt.sum() - 1
o2, a2, b2, _ = poles(sol, pt)
G2, F2 = res(zn, o2, a2), res(zn, o2, b2)
SB, SD = U*F2/G2, g(zn) - 1/G2
assert np.abs(SD - SB - eps/G2).max() < 1e-9
o3, a3, b3, _ = poles(sol, pt/pt.sum())
SDn = g(zn) - 1/res(zn, o3, a3)
assert np.abs(SDn - SB).max() < 1e-9 and abs(SB[0] - Sig(zn[0])) > 1e-4
print(f"populations off by up to 20%: sum p - 1 = {eps:+.5f}")
for i in (0, 3):
    s = Sig(zn[i])
    print(f" n={ns[i]} |errB|={abs(SB[i]-s):.5f} |errD|={abs(SD[i]-s):.5f}"
          f" normalised |errD|={abs(SDn[i]-s):.5f} E0")

# truncation
Ecut = 2.0; keep = (E < Ecut)*1.0
o4, a4, b4, u4 = poles(sol, p, keep); w = a4.sum()
G4, F4 = res(zn, o4, a4), res(zn, o4, b4)
r = (w - 1) + res(zn, ek, Vk*u4)
eB, eD = U*F4/G4 - Sig(zn), g(zn) - 1/G4 - Sig(zn)
assert w < 0.999 and np.abs(eD - eB - r/G4).max() < 1e-9 and abs(eB[3]) < abs(eD[3])
zz = 1e5j
assert abs((g(zz) - 1/res(zz, o4, a4))/zz - (1 - 1/w)) < 1e-4
print(f"truncation Ecut={Ecut} E0: kept {int(keep.sum())}/256, w={w:.5f}, 1-1/w={1-1/w:.5f}")
print(f" u_k={np.round(u4, 5).tolist()}  SigB(inf)={U*b4.sum()/w:.5f} E0")
for i in (0, 1, 3):
    print(f" n={ns[i]} |r|={abs(r[i]):.5f} |errB|={abs(eB[i]):.5f} |errD|={abs(eD[i]):.5f} E0")

# Gaussian kernel: quadrature against second-order expansion
def derivs(z, om_, a_):
    G0, G1, G2_ = (res(z, om_, a_, k) for k in range(3))
    D1, D2 = -G1/G0**2, 2*G1**2/G0**3 - G2_/G0**2
    g1, g2 = 1 - res(z, ek, Vk**2, 1), -res(z, ek, Vk**2, 2)
    return G0, D1, D2, g1 - D1, g2 - D2, g1
z0 = 0.3 + 0.6j
G0, D1, D2, s1, s2, _ = derivs(z0, om, a)
cB, cD = s2/2 - s1*D1*G0, D1**2*G0 - D2/2
print(f"Gaussian at z={cs(z0)} E0: cB={cs(cB)} cD={cs(cD)} /E0")
rem = []
for bw in (0.04, 0.02):
    xs = np.linspace(-8*bw, 8*bw, 161)
    K = np.exp(-xs**2/(2*bw*bw))*(xs[1] - xs[0])/(bw*np.sqrt(2*np.pi))
    Gb, Fb = K @ G(z0 - xs), K @ F(z0 - xs)
    dB, dD = U*Fb/Gb - Sig(z0), g(z0) - 1/Gb - Sig(z0)
    rem.append((abs(dB - bw*bw*cB), abs(dD - bw*bw*cD)))
    print(f" b={bw} E0 errB/b^2={cs(dB/bw**2)} errD/b^2={cs(dD/bw**2)} /E0")
assert abs(dB/bw**2 - cB) < 0.05*abs(cB) and abs(dD/bw**2 - cD) < 0.05*abs(cD)
for j in (0, 1): assert 13 < rem[0][j]/rem[1][j] < 19
print(f" remainder ratios {rem[0][0]/rem[1][0]:.2f} {rem[0][1]/rem[1][1]:.2f}")

# ground state, Lorentzian shift at omega=0 inside the gap
p0 = (E < 1e-9)*1.0; p0 /= p0.sum()
o5, a5, b5, _ = poles(sol, p0); gap = np.abs(o5).min(); assert gap > 0.05
_, _, _, s1, _, g1 = derivs(0.0, o5, a5); s1, g1 = s1.real, g1.real
eta = 1e-4; S0 = U*res(0.0, o5, b5)/res(0.0, o5, a5)
dB = U*res(1j*eta, o5, b5)/res(1j*eta, o5, a5) - S0
dD = g(0.0) - 1/res(1j*eta, o5, a5) - S0
Zq = 1/(1 - s1); pred = (1/Zq - 1)/(1/Zq - 1 + g1)
assert s1 < 0 and abs(dB/(1j*eta*s1) - 1) < 1e-2 and abs(dD/(1j*eta*(s1 - g1)) - 1) < 1e-2
assert abs(abs(dB/dD)/pred - 1) < 1e-2 and abs(dB) < abs(dD)
print(f"T=0, eta={eta} E0: nearest pole {gap:.4f} E0, Sigma'={s1:.5f} Z={Zq:.5f} g'={g1:.4f}")
print(f" |errB/errD|={abs(dB/dD):.5f} predicted {pred:.5f}")

# white noise in tau, transformed and propagated
M, st, NS = 256, 1.6e-3, 8000; sg = st*beta/np.sqrt(M)
T = (beta/M)*np.exp(1j*np.outer((np.arange(M) + .5)*beta/M, wn(ns)))
x1, x2 = st*rng.standard_normal((NS, M)) @ T, st*rng.standard_normal((NS, M)) @ T
rms = lambda y: np.sqrt(np.mean(np.abs(y)**2, axis=0))
assert np.abs(rms(x1)/sg - 1).max() < 0.03   # about five standard errors
print(f"noise: M={M} sigma_tau={st} samples={NS} sigma={sg:.5f} /E0")
fD = sg/np.abs(G(zn))**2; mD = rms(g(zn) - 1/(G(zn) + x1) - Sig(zn))
assert np.abs(mD/fD - 1).max() < 0.03
print(" Dyson sampled", np.round(mD, 5).tolist(), "E0")
print(" Dyson formula", np.round(fD, 5).tolist(), "E0")
for rho in (0.0, 0.9):
    mB = rms(U*(F(zn) + rho*x1 + np.sqrt(1 - rho**2)*x2)/(G(zn) + x1) - Sig(zn))
    fB = sg*np.sqrt(U*U + np.abs(Sig(zn))**2 - 2*rho*U*Sig(zn).real)/np.abs(G(zn))
    assert np.abs(mB/fB - 1).max() < 0.03
    if rho == 0: assert mB[0] > mD[0] and mB[3] < mD[3]/5
    print(f" ratio rho={rho} sampled", np.round(mB, 5).tolist(), "E0")
    print(f" ratio rho={rho} formula", np.round(fB, 5).tolist(), "E0")
amp = lambda y: np.sqrt(U*U + abs(Sig(1j*y))**2)
yc = brentq(lambda y: abs(G(1j*y))*amp(y) - 1, wn(0), 20)
yD = brentq(lambda y: sg/abs(G(1j*y))**2 - abs(Sig(1j*y) - U*n), 1, 100)
yB = brentq(lambda y: sg*amp(y)/abs(G(1j*y)) - abs(Sig(1j*y) - U*n), 1, 100)
S = U*np.sqrt(1 + n*n); aD, aB = (S1/sg)**(1/3), (S1/(sg*S))**.5
assert abs(yD/aD - 1) < 0.05 and abs(yB/aB - 1) < 0.05
print(f" crossover w={yc:.4f} E0, S={S:.4f} E0")
print(f" signal lost: Dyson {yD:.3f} (est {aD:.3f}), ratio {yB:.3f} (est {aB:.3f}) E0")

# Falicov-Kimball impurity: closed forms against diagonalisation with V_down=0
sf = solve(ham(np.zeros(3))); nf = float(sf[1] @ sf[5]); o6, a6, b6, _ = poles(sf, sf[1])
assert np.abs(res(zs, o6, a6) - (1 - nf)/g(zs) - nf/(g(zs) - U)).max() < 1e-9
assert np.abs(res(zs, o6, b6) - nf/(g(zs) - U)).max() < 1e-9
V2 = 0.1
Dl = lambda z: 2*V2*(z - np.sqrt(z - 1 + 0j)*np.sqrt(z + 1 + 0j))
Gam = -Dl(0.0).imag
N = 20000; th = (np.arange(N) + .5)*np.pi/N; xg, wg = np.cos(th), np.sin(th)*np.pi/N
assert abs(np.sum(wg*V2*2/np.pi*np.sin(th)/(0.3 + 0.1j - xg)) - Dl(0.3 + 0.1j)) < 1e-10
print(f"B: half-bandwidth 1 E0, V^2={V2} E0^2, Gamma={Gam:.4f}, sqrt2 Gamma={2**.5*Gam:.4f} E0")
for Uf in (0.1, 1.0):
    gf = lambda z: z + Uf/2 - Dl(z)
    Gf = lambda z: .5/gf(z) + .5/(gf(z) - Uf)
    Sf = lambda z: Uf/2 + Uf**2/4/(gf(z) - Uf/2)
    AG, AF = -Gf(xg).imag/np.pi, -(.5/(gf(xg) - Uf)).imag/np.pi
    assert abs(wg @ AG - 1) < 1e-10 and abs(wg @ AF - .5) < 1e-10
    s = Uf**2/(4*Gam**2)
    print(f"U={Uf} E0: Sigma(0)={cs(Sf(0.0))} E0, s={s:.4f}, s/|1-s|={s/abs(1-s):.4f}")
    for wr, et in ((0.3, 0.05), (0.0, 0.05), (0.0, 0.002)):
        ker = wg/(wr + 1j*et - xg); Gb, Fb = ker @ AG, ker @ AF
        sB, sD = Uf*Fb/Gb, gf(wr) - 1/Gb
        assert abs(sB - Sf(wr + 1j*et)) < 1e-9
        assert abs(sD - Sf(wr + 1j*et) - gf(wr) + gf(wr + 1j*et)) < 1e-9
        rat = abs(sB - Sf(wr))/abs(sD - Sf(wr))
        print(f" w={wr} eta={et}: |errB|={abs(sB-Sf(wr)):.5f} |errD|={abs(sD-Sf(wr)):.5f} E0 ratio {rat:.4f}")
        if wr == 0 and et == 0.05:
            print(f"  A(0) exact {-Gf(0.0).imag/np.pi:.5f} broadened {-Gb.imag/np.pi:.5f}"
                  f" rebuilt {-(1/(gf(0.0)-sB)).imag/np.pi:.5f} /E0")
    assert abs(rat/(s/abs(1 - s)) - 1) < 0.02 and (rat < 1) == (Uf < 2**.5*Gam)
    # four-level bath, solved by matrix resolvents
    tk = np.arange(1, 5)*np.pi/5; e4, v4 = np.cos(tk), np.sqrt(V2*2/5)*np.sin(tk); z = 0.1j
    def resolvent(level):
        h = np.diag(np.r_[level, e4]); h[0, 1:] = v4; h[1:, 0] = v4
        return np.linalg.inv(z*np.eye(5) - h)[0, 0]
    GN, FN = .5*(resolvent(-Uf/2) + resolvent(Uf/2)), .5*resolvent(Uf/2)
    sB, sD, dl = Uf*FN/GN, gf(z) - 1/GN, res(z, e4, v4**2) - Dl(z)
    assert abs(sD - sB - dl) < 1e-12
    print(f" 4-level bath z=0.1i: Delta_N-Delta={cs(dl)}"
          f" |errB|={abs(sB-Sf(z)):.5f} |errD|={abs(sD-Sf(z)):.5f} E0")
print("verified")
```

Output:

```
A: U=2.0 ed=-0.8 ek=[-1.0, 0.1, 1.0] Vk=[0.5, 0.4, 0.5] E0, beta=10.0 /E0
n_dn=0.473562  U n=0.947123 E0  Sigma1=0.997204 E0^2
n=0 w=0.31416 E0 G=+0.01407-0.90588i F=-0.07683-0.42255i /E0
     g=+0.94720+0.91957i UF/G=+0.93006-0.18407i E0
n=3 w=2.19911 E0 G=-0.01532-0.36590i F=-0.05608-0.16580i /E0
     g=+0.80330+2.46013i UF/G=+0.91751-0.26810i E0
n=10 w=6.59734 E0 G=-0.00299-0.14627i F=-0.01150-0.06854i /E0
     g=+0.80037+6.69568i UF/G=+0.94000-0.13803i E0
n=30 w=19.16372 E0 G=-0.00039-0.05195i F=-0.00152-0.02456i /E0
     g=+0.80004+19.19808i UF/G=+0.94615-0.05143i E0
populations off by up to 20%: sum p - 1 = +0.06387
 n=0 |errB|=0.00475 |errD|=0.06549 normalised |errD|=0.00475 E0
 n=30 |errB|=0.00058 |errD|=1.15567 normalised |errD|=0.00058 E0
truncation Ecut=2.0 E0: kept 55/256, w=0.84781, 1-1/w=-0.17951
 u_k=[-0.00463, -0.01595, -0.04163]  SigB(inf)=0.77576 E0
 n=0 |r|=0.13188 |errB|=0.13486 |errD|=0.04578 E0
 n=3 |r|=0.14934 |errB|=0.20584 |errD|=0.30797 E0
 n=30 |r|=0.15215 |errB|=0.17355 |errD|=3.41773 E0
Gaussian at z=+0.30000+0.60000i E0: cB=+0.14366-0.25529i cD=-0.10945-0.80122i /E0
 b=0.04 E0 errB/b^2=+0.14325-0.25415i errD/b^2=-0.09436-0.79639i /E0
 b=0.02 E0 errB/b^2=+0.14357-0.25500i errD/b^2=-0.10560-0.79999i /E0
 remainder ratios 15.83 15.67
T=0, eta=0.0001 E0: nearest pole 0.1851 E0, Sigma'=-0.43329 Z=0.69769 g'=17.5000
 |errB/errD|=0.02416 predicted 0.02416
noise: M=256 sigma_tau=0.0016 samples=8000 sigma=0.00100 /E0
 Dyson sampled [0.00121, 0.00743, 0.04636, 0.37141] E0
 Dyson formula [0.00122, 0.00746, 0.04672, 0.37057] E0
 ratio rho=0.0 sampled [0.00244, 0.00606, 0.0153, 0.04266] E0
 ratio rho=0.0 formula [0.00244, 0.00605, 0.01513, 0.0426] E0
 ratio rho=0.9 sampled [0.00137, 0.00345, 0.00841, 0.02334] E0
 ratio rho=0.9 formula [0.00137, 0.00347, 0.00842, 0.02351] E0
 crossover w=1.6039 E0, S=2.2129 E0
 signal lost: Dyson 9.737 (est 9.991), ratio 21.086 (est 21.228) E0
B: half-bandwidth 1 E0, V^2=0.1 E0^2, Gamma=0.2000, sqrt2 Gamma=0.2828 E0
U=0.1 E0: Sigma(0)=+0.05000-0.01250i E0, s=0.0625, s/|1-s|=0.0667
 w=0.3 eta=0.05: |errB|=0.00098 |errD|=0.04056 E0 ratio 0.0242
 w=0.0 eta=0.05: |errB|=0.00209 |errD|=0.03816 E0 ratio 0.0549
  A(0) exact 1.49793 broadened 1.26991 rebuilt 1.51284 /E0
 w=0.0 eta=0.002: |errB|=0.00010 |errD|=0.00150 E0 ratio 0.0661
 4-level bath z=0.1i: Delta_N-Delta=+0.00000+0.10824i |errB|=0.00557 |errD|=0.10267 E0
U=1.0 E0: Sigma(0)=+0.50000-1.25000i E0, s=6.2500, s/|1-s|=1.1905
 w=0.3 eta=0.05: |errB|=0.09823 |errD|=0.11128 E0 ratio 0.8827
 w=0.0 eta=0.05: |errB|=0.20942 |errD|=0.16917 E0 ratio 1.2379
  A(0) exact 0.21952 broadened 0.24852 rebuilt 0.25658 /E0
 w=0.0 eta=0.002: |errB|=0.00992 |errD|=0.00832 E0 ratio 1.1923
 4-level bath z=0.1i: Delta_N-Delta=+0.00000+0.10824i |errB|=0.55746 |errD|=0.44922 E0
verified
```
